# Exact and midpoint finite-volume conductances of a cylindrical shell: verification in Python

```python
# Result under test: for radial current in a uniform cylindrical shell,
#   G_exact = 2 pi s t / ln(b/a),   G_mid = 2 pi s t m / (b - a),
# and for b = 2a the ratio G_mid/G_exact = 1.5 ln 2, about four percent too large.
# a, b: inner and outer radius; m = (a+b)/2; t: axial thickness; s: conductivity.
# Lengths are in cm inside the program, other quantities in V, A, S, K, s.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def chain(links):
    """Nodal solution of links in series with end potentials 1 and 0."""
    n = len(links)
    matrix = np.zeros((n + 1, n + 1))
    for i, g in enumerate(links):
        matrix[i, i] += g
        matrix[i + 1, i + 1] += g
        matrix[i, i + 1] -= g
        matrix[i + 1, i] -= g
    phi = np.zeros(n + 1)
    phi[0] = 1.0
    if n > 1:
        phi[1:-1] = np.linalg.solve(matrix[1:-1, 1:-1], -matrix[1:-1, 0])
    return matrix[0] @ phi, phi


def laplace_shell(order=24):
    """Chebyshev solution of phi'' + phi'/r = 0, phi(1)=1, phi(2)=0."""
    j = np.arange(order + 1)
    x = np.cos(np.pi * j / order)
    c = np.ones(order + 1)
    c[0] = c[-1] = 2.0
    c *= (-1.0) ** j
    diff = np.outer(c, 1 / c) / (x[:, None] - x[None, :] + np.eye(order + 1))
    diff -= np.diag(diff.sum(axis=1))
    diff *= 2.0
    r = 1.5 + 0.5 * x
    operator = diff @ diff + np.diag(1 / r) @ diff
    rhs = np.zeros(order + 1)
    operator[0] = 0.0
    operator[0, 0] = 1.0
    operator[-1] = 0.0
    operator[-1, -1] = 1.0
    rhs[-1] = 1.0
    phi = np.linalg.solve(operator, rhs)
    return r, -diff @ phi


# Chosen geometry and rough typical n-GaN parameters
a, b, t = 10e-4, 20e-4, 2e-4
density, mobility, bias, temperature = 1e17, 600.0, 0.1, 300.0
q = const.e
m = (a + b) / 2
s = q * density * mobility
G_exact = 2 * np.pi * s * t / np.log(b / a)
G_mid = 2 * np.pi * s * t * m / (b - a)
ratio = G_mid / G_exact
log_radius = (b - a) / np.log(b / a)

# Exact conductance and local field against the differential equation
r_grid, field_grid = laplace_shell()
G_numeric = 2 * np.pi * s * t * field_grid[-1] * r_grid[-1]
assert abs(G_numeric / G_exact - 1) < 1e-9
E_inner, E_mid, E_outer = (bias / (r * np.log(b / a)) for r in (a, m, b))
E_mean = bias / (b - a)
middle = len(r_grid) // 2
assert abs(field_grid[middle] * bias / a / E_mid - 1) < 1e-9
assert abs(1 / field_grid[middle] - ratio) < 1e-8
assert abs(ratio - 1.5 * np.log(2)) < 1e-12
assert round(100 * (G_mid / G_numeric - 1)) == 4

# General ratio: quadrature of the resistance against the explicit series
for x in (1.1, 1.5, 2.0, 4.0):
    d = (x - 1) / (x + 1)
    by_quadrature = quad(lambda r: 1 / r, 1, x)[0] * (x + 1) / (2 * (x - 1))
    by_series = sum(d ** (2 * k) / (2 * k + 1) for k in range(80))
    assert abs(by_quadrature - by_series) < 1e-10
    assert by_quadrature > 1
    if x == 1.1:
        thin_excess, thin_lead = by_quadrature - 1, d**2 / 3
assert abs(thin_excess / thin_lead - 1) < 0.01
series_terms = [(1 / 3) ** (2 * k) / (2 * k + 1) for k in range(4)]

# Refinement with midpoint links, and exactness of logarithmic links
excess = {}
for cells in (1, 2, 4, 8, 64):
    edges = np.linspace(a, b, cells + 1)
    step = np.diff(edges)
    centre = (edges[1:] + edges[:-1]) / 2
    G_chain, _ = chain(2 * np.pi * s * t * centre / step)
    excess[cells] = G_chain / G_numeric - 1
    hand_sum = sum(1 / (cells + i - 0.5) for i in range(1, cells + 1))
    assert abs(G_chain * hand_sum / (2 * np.pi * s * t) - 1) < 1e-10
    area_radius = step / np.log(edges[1:] / edges[:-1])
    G_log, phi_log = chain(2 * np.pi * s * t * area_radius / step)
    assert abs(G_log / G_numeric - 1) < 1e-9
    assert np.allclose(phi_log, np.log(b / edges) / np.log(b / a), atol=1e-10)
lead = 1 / (32 * np.log(2))
assert abs(excess[64] * 64**2 / lead - 1) < 1e-3

# Side-wall contact resistance (rough specific value in ohm cm2)
rho_c = 1e-6
R_contact = rho_c / (2 * np.pi * t) * (1 / a + 1 / b)
g_in, g_out = 2 * np.pi * a * t / rho_c, 2 * np.pi * b * t / rho_c
device_exact = chain([g_in, G_exact, g_out])[0]
device_mid = chain([g_in, G_mid, g_out])[0]
assert abs(device_exact * (1 / G_exact + R_contact) - 1) < 1e-10
device_excess = device_mid / device_exact - 1
assert 0 < device_excess < ratio - 1

# Surface depletion (rough band bending and relative permittivity)
bending, eps_r = 0.6, 9.0
eps = eps_r * const.epsilon_0 / 100
width = np.sqrt(2 * eps * bending / (q * density))
drop = quad(lambda z: q * density * z / eps, 0, width)[0]
assert abs(drop / bending - 1) < 1e-9

# Velocity saturation: drift speed v = mu E / (1 + mu E / v_sat) = A / r
v_sat = 2e7


def voltage(A):
    return quad(lambda r: (A / r) / (mobility * (1 - A / (r * v_sat))), a, b)[0]


A_ohmic = mobility * bias / np.log(b / a)
A_true = brentq(lambda A: voltage(A) - bias, 0.5 * A_ohmic, A_ohmic)
saturation_loss = 1 - A_true / A_ohmic
first_order = A_ohmic / v_sat * (1 / a - 1 / b) / np.log(b / a)
assert abs(saturation_loss / first_order - 1) < 0.02

# Self-heating: heat leaves through a hemisphere of radius a
kappa = 2.0
R_thermal = 1 / (2 * np.pi * kappa * a)
shell_sum = quad(lambda u: 1 / u**2, 1, np.inf)[0] / (2 * np.pi * kappa * a)
assert abs(shell_sum / R_thermal - 1) < 1e-7
heating = R_thermal * G_exact * bias**2
heat_loss = 1 - (1 + heating / temperature) ** -1.5
hot_factor = (400.0 / temperature) ** -1.5

# Effective density of states for effective mass 0.2 (rough)
mass_ratio = 0.2
mass, kT = mass_ratio * const.m_e, const.k * temperature
N_c = 2 * (2 * np.pi * mass * kT / const.h**2) ** 1.5 * 1e-6
dos = (2 * mass * kT / const.hbar**2) ** 1.5 / (2 * np.pi**2) * 1e-6
N_c_sum = dos * quad(lambda u: np.sqrt(u) * np.exp(-u), 0, np.inf)[0]
assert abs(N_c_sum / N_c - 1) < 1e-6
E_critical = 3e6

print(f"inner, outer, midpoint radius: {a*1e4:.1f}, {b*1e4:.1f}, {m*1e4:.1f} um")
print(f"thickness: {t*1e4:.1f} um; bias: {bias:.2f} V; T: {temperature:.0f} K")
print(f"electron density: {density:.1e} cm^-3; mobility: {mobility:.0f} cm2/Vs")
print(f"conductivity: {s:.4f} S/cm")
print(f"ln 2: {np.log(2):.6f}; 1/ln 2: {1/np.log(2):.6f}")
print(f"exact conductance: {G_exact*1e3:.4f} mS")
print(f"exact conductance from Laplace equation: {G_numeric*1e3:.4f} mS")
print(f"midpoint conductance: {G_mid*1e3:.4f} mS")
print(f"ratio midpoint/exact: {ratio:.6f}")
print(f"midpoint excess: {100*(ratio-1):.3f} percent")
print("series terms for ratio:", ", ".join(f"{v:.6f}" for v in series_terms))
print(f"sum of these four terms: {sum(series_terms):.6f}")
print(f"exact current: {G_exact*bias*1e3:.4f} mA")
print(f"midpoint current: {G_mid*bias*1e3:.4f} mA")
print(f"field at inner wall: {E_inner:.2f} V/cm")
print(f"field at midpoint: {E_mid:.2f} V/cm")
print(f"field at outer wall: {E_outer:.2f} V/cm")
print(f"mean field: {E_mean:.2f} V/cm")
print(f"logarithmic-mean radius: {log_radius*1e4:.4f} um")
for cells, value in excess.items():
    print(f"excess with {cells} midpoint links: {100*value:.5f} percent")
print(f"leading excess times N^2: {100*lead:.4f} percent")
print(f"thin shell b/a=1.1, excess: {100*thin_excess:.5f} percent")
print(f"thin shell b/a=1.1, d^2/3: {100*thin_lead:.5f} percent")
print(f"specific contact resistance (rough): {rho_c:.1e} ohm cm2")
print(f"exact shell resistance: {1/G_exact:.3f} ohm")
print(f"both contacts: {R_contact:.3f} ohm")
print(f"contacts/shell resistance: {100*R_contact*G_exact:.2f} percent")
print(f"midpoint excess with contacts: {100*device_excess:.3f} percent")
print(f"band bending: {bending:.1f} V; relative permittivity: {eps_r:.1f}")
print(f"depletion width: {width*1e7:.1f} nm")
print(f"thickness lost to top-surface depletion: {100*width/t:.2f} percent")
print(f"saturation velocity (rough): {v_sat:.1e} cm/s")
print(f"current loss by velocity saturation: {100*saturation_loss:.3f} percent")
print(f"thermal conductivity (rough): {kappa:.1f} W/(cm K)")
print(f"thermal resistance: {R_thermal:.1f} K/W")
print(f"dissipated power: {G_exact*bias**2*1e3:.4f} mW")
print(f"self-heating: {heating:.4f} K")
print(f"conductance loss by self-heating: {100*heat_loss:.4f} percent")
print(f"conductance factor at 400 K, T^-1.5 mobility law, fixed density: {hot_factor:.3f}")
print(f"effective mass (rough): {mass_ratio:.1f} electron masses")
print(f"effective density of states: {N_c:.3e} cm^-3")
print(f"electron density / density of states: {density/N_c:.4f}")
print(f"critical field (rough): {E_critical/1e6:.1f} MV/cm")
print(f"peak radial field / critical field: {E_inner/E_critical:.2e}")
print("all good")
```

Printed output:

```
inner, outer, midpoint radius: 10.0, 20.0, 15.0 um
thickness: 2.0 um; bias: 0.10 V; T: 300 K
electron density: 1.0e+17 cm^-3; mobility: 600 cm2/Vs
conductivity: 9.6131 S/cm
ln 2: 0.693147; 1/ln 2: 1.442695
exact conductance: 17.4279 mS
exact conductance from Laplace equation: 17.4279 mS
midpoint conductance: 18.1202 mS
ratio midpoint/exact: 1.039721
midpoint excess: 3.972 percent
series terms for ratio: 1.000000, 0.037037, 0.002469, 0.000196
sum of these four terms: 1.039702
exact current: 1.7428 mA
midpoint current: 1.8120 mA
field at inner wall: 144.27 V/cm
field at midpoint: 96.18 V/cm
field at outer wall: 72.13 V/cm
mean field: 100.00 V/cm
logarithmic-mean radius: 14.4270 um
excess with 1 midpoint links: 3.97208 percent
excess with 2 midpoint links: 1.08396 percent
excess with 4 midpoint links: 0.27882 percent
excess with 8 midpoint links: 0.07025 percent
excess with 64 midpoint links: 0.00110 percent
leading excess times N^2: 4.5084 percent
thin shell b/a=1.1, excess: 0.07569 percent
thin shell b/a=1.1, d^2/3: 0.07559 percent
specific contact resistance (rough): 1.0e-06 ohm cm2
exact shell resistance: 57.379 ohm
both contacts: 1.194 ohm
contacts/shell resistance: 2.08 percent
midpoint excess with contacts: 3.888 percent
band bending: 0.6 V; relative permittivity: 9.0
depletion width: 77.3 nm
thickness lost to top-surface depletion: 3.86 percent
saturation velocity (rough): 2.0e+07 cm/s
current loss by velocity saturation: 0.311 percent
thermal conductivity (rough): 2.0 W/(cm K)
thermal resistance: 79.6 K/W
dissipated power: 0.1743 mW
self-heating: 0.0139 K
conductance loss by self-heating: 0.0069 percent
conductance factor at 400 K, T^-1.5 mobility law, fixed density: 0.650
effective mass (rough): 0.2 electron masses
effective density of states: 2.244e+18 cm^-3
electron density / density of states: 0.0446
critical field (rough): 3.0 MV/cm
peak radial field / critical field: 4.81e-05
all good
```
